# Gel Time of Condensing Metal-Oxide Resist Clusters from Second-Order Hydroxyl Loss: a program that tests the result

```python
"""
Result under test: identical clusters with f hydroxyls each, condensing in pairs
without loops, first gel at t_gel = 1/(k c0 (f-2)).
c0: initial hydroxyl density; k: rate constant in dc/dt = -k c^2 (OH lost);
n0 = c0/f: cluster density; p: reacted fraction of hydroxyls.
Lengths are in nm and times in s unless a name says otherwise.
The resist parameters are round model values, not measurements.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(2718)


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}")


def components(first, second, count):
    graph = coo_matrix((np.ones(len(first), dtype=np.int8),
                        (first, second)), shape=(count, count))
    return connected_components(graph, directed=False)


def gel_time(rate, hydroxyl, functionality):
    return 1 / (rate * hydroxyl * (functionality - 2))


def gel_fraction(reacted, functionality):
    finite_branch = 0.0
    for _ in range(5000):
        finite_branch = 1 - reacted + reacted * finite_branch**(functionality - 1)
    return 1 - finite_branch**functionality


# Model parameters
f = 6
n0 = 0.5
c0 = f * n0
k = 0.005
thickness = 20.0
bake_T = 423.0
start_T = 298.0
activation_eV = 0.8
warmup_s = 2.0
t_gel = gel_time(k, c0, f)
p_gel = k * c0 * t_gel / (1 + k * c0 * t_gel)


# Direct integration of the cluster-size equations
def integrate_sizes(functionality):
    largest = 400
    size = np.arange(1, largest + 1)
    free = (functionality - 2) * size + 2
    initial = np.zeros(largest)
    initial[0] = n0
    hydroxyl = functionality * n0
    predicted = gel_time(k, hydroxyl, functionality)
    times = predicted * np.array([0.2, 0.4, 0.6])

    def change(_, density):
        ends = free * density
        gain = np.zeros(largest)
        gain[1:] = 0.5 * k * np.convolve(ends, ends)[:largest - 1]
        return gain - k * ends * ends.sum()

    run = solve_ivp(change, (0, times[-1]), initial, method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-14)
    assert run.success
    remaining = free @ run.y
    moment = (size * free) @ run.y
    mean_size = (size**2 @ run.y) / (size @ run.y)
    tau = k * hydroxyl * times
    assert np.allclose(remaining, hydroxyl / (1 + tau), rtol=1e-5)
    assert np.allclose(mean_size, (1 + 2 * tau) /
                       (1 - (functionality - 2) * tau), rtol=1e-4)
    slope, intercept = np.polyfit(times, 1 / moment, 1)
    extrapolated = -intercept / slope
    assert abs(extrapolated / predicted - 1) < 1e-4
    return extrapolated, mean_size[-1]


integrate_sizes(3)
t_from_sizes, mean_size_06 = integrate_sizes(f)


# Stochastic pairing with a physical clock; loops are allowed
def pairing_run(functions):
    owners = np.repeat(np.arange(len(functions)), functions)
    owners = rng.permutation(owners)
    total = len(owners)
    events = total // 2
    first, second = owners[:2 * events:2], owners[1:2 * events:2]
    left = total - 2.0 * np.arange(events)
    volume = total / c0
    event_rate = k * left * (left - 1) / (2 * volume)
    clock = np.cumsum(rng.exponential(1 / event_rate))
    return first, second, clock


def state(run, functions, time):
    first, second, clock = run
    bonds = np.searchsorted(clock, time)
    count, labels = components(first[:bonds], second[:bonds], len(functions))
    sizes = np.bincount(labels)
    loops = (bonds - len(functions) + count) / bonds
    free = np.bincount(labels, weights=functions)
    free -= 2 * np.bincount(labels[first[:bonds]], minlength=count)
    ratio = np.sum(free**2) / np.sum(free)
    reacted = 2 * bonds / functions.sum()
    return sizes.max() / len(functions), loops, ratio, reacted


sample = 300000
uniform = np.full(sample, f)
uniform_run = pairing_run(uniform)
before = state(uniform_run, uniform, 0.8 * t_gel)
after = state(uniform_run, uniform, 1.2 * t_gel)
p_after = 1.2 * k * c0 * t_gel / (1 + 1.2 * k * c0 * t_gel)
gel_after = gel_fraction(p_after, f)
assert before[0] < 0.01
assert abs(after[0] - gel_after) < 0.02
assert abs(after[3] - p_after) < 0.003
assert before[1] < 5e-5 and after[1] > 10 * before[1]

# Spread of functionality: 12 sites, each active with probability 1/2
sites, active = 12, 0.5
mixed = rng.binomial(sites, active, sample)
mean_f = sites * active
mean_f2 = mean_f**2 + sites * active * (1 - active)
r0 = mean_f2 / mean_f
t_mixed = gel_time(k, c0, r0)
mixed_run = pairing_run(mixed)
for functions, run, start_ratio in ((uniform, uniform_run, f),
                                    (mixed, mixed_run, r0)):
    test_time = 0.6 * t_gel
    u = (start_ratio - 2) / (start_ratio - 1) * (1 + k * c0 * test_time)
    expected_ratio = (2 - u) / (1 - u)
    measured_ratio = state(run, functions, test_time)[2]
    assert abs(measured_ratio / expected_ratio - 1) < 0.04

# Warm-up and temperature error
kB_eV = constants.k / constants.e


def rate_at(temperature):
    return k * np.exp(-activation_eV / kB_eV * (1 / temperature - 1 / bake_T))


def wafer_T(time):
    return bake_T - (bake_T - start_T) * np.exp(-time / warmup_s)


def exposure_gap(time):
    integral = quad(lambda s: rate_at(wafer_T(s)), 0, time,
                    epsabs=1e-11, limit=200)[0]
    return integral - 1 / (c0 * (f - 2))


t_warm = brentq(exposure_gap, t_gel, 4 * t_gel)


def reaches_gel(_, density):
    return density[0] - c0 * (1 - 1 / (f - 1))


reaches_gel.terminal = True
warm_run = solve_ivp(lambda s, c: -rate_at(wafer_T(s)) * c**2,
                     (0, 4 * t_gel), [c0], events=reaches_gel,
                     rtol=1e-9, atol=1e-11, max_step=0.5)
assert abs(warm_run.t_events[0][0] / t_warm - 1) < 1e-5
t_cool = gel_time(rate_at(bake_T - 1), c0, f)


# Fixed neighbours and loops: spanning bonds on a cubic lattice.
# The gel time below keeps the second-order law, to show the threshold shift alone.
# If each hydroxyl had one fixed partner, loss would be first order: about 19 s, +14%.
def lattice_thresholds(length, samples):
    nodes = np.arange(length**3).reshape(length, length, length)
    starts = [nodes[:-1].ravel(), nodes.ravel(), nodes.ravel()]
    ends = [nodes[1:].ravel(), np.roll(nodes, -1, axis=1).ravel(),
            np.roll(nodes, -1, axis=2).ravel()]
    first, second = np.concatenate(starts), np.concatenate(ends)
    found = []
    for _ in range(samples):
        draw = rng.random(len(first))
        low, high = 0.1, 0.5
        for _ in range(10):
            middle = (low + high) / 2
            keep = draw < middle
            labels = components(first[keep], second[keep], length**3)[1]
            spans = np.intersect1d(labels[nodes[0].ravel()],
                                   labels[nodes[-1].ravel()]).size > 0
            low, high = (low, middle) if spans else (middle, high)
        found.append((low + high) / 2)
    return np.array(found)


lattice_side = 40
thresholds = lattice_thresholds(lattice_side, 12)
p_lattice = thresholds.mean()
p_error = thresholds.std(ddof=1) / np.sqrt(len(thresholds))
assert p_lattice > p_gel + 5 * p_error
t_lattice = p_lattice / (1 - p_lattice) / (k * c0)

# Finite volume: peak mean size, with the largest cluster left out
small_count = int(round(n0 * thickness**3))
small = np.full(small_count, f)
scaled_times = np.arange(0.6, 1.601, 0.025)
peaks = []
for _ in range(40):
    first, second, clock = pairing_run(small)
    signal = []
    for scaled in scaled_times:
        bonds = np.searchsorted(clock, scaled * t_gel)
        labels = components(first[:bonds], second[:bonds], small_count)[1]
        sizes = np.bincount(labels).astype(float)
        signal.append(np.sum(sizes**2) - sizes.max()**2)
    peaks.append(scaled_times[np.argmax(signal)])
peaks = np.array(peaks)
assert abs(peaks.mean() - 1) < 0.25

# Water: sealed bottom, perfect escape at the top, largest production rate
water_D_cm2 = 1e-10
water_D = water_D_cm2 * 1e14
production = k * c0**2 / 2
water_made = production * thickness**2 / (3 * water_D)
cells = 300
step = thickness / cells
matrix = (np.diag(np.full(cells, 2.0)) - np.diag(np.ones(cells - 1), 1)
          - np.diag(np.ones(cells - 1), -1))
matrix[0, 0] = 1.0
matrix[-1, -1] = 3.0
profile = np.linalg.solve(matrix, np.full(cells, production * step**2 / water_D))
assert abs(profile.mean() / water_made - 1) < 1e-3
water_ambient = 0.1
c_gel = c0 * (1 - p_gel)
bond_density = p_gel * c0 / 2
reverse_ratio = 2 * (water_made + water_ambient) * bond_density / c_gel**2

# Diffusivity at which the encounter rate equals the reaction rate
contact = 1.0
D_min = k * f**2 / (8 * np.pi * contact)
resistance = quad(lambda r: 1 / (4 * np.pi * r**2 * 2 * D_min),
                  contact, np.inf)[0]
assert abs(1 / resistance / (k * f**2) - 1) < 1e-7

print("MODEL INPUTS (round values)")
show("Hydroxyls per cluster f", f, "(number)")
show("Cluster density n0", n0, "nm^-3")
show("Initial hydroxyl density c0", c0, "nm^-3")
show("Rate constant k at bake temperature", k, "nm^3/s")
show("Film thickness", thickness, "nm")
show("Bake temperature", bake_T, "K")
show("Starting temperature", start_T, "K")
show("Activation energy", activation_eV, "eV")
show("Warm-up time constant", warmup_s, "s")
print("GELATION")
show("Product k c0", k * c0, "s^-1")
show("Gel time from formula", t_gel, "s")
show("Gel time from size equations", t_from_sizes, "s")
show("Reacted fraction at gel", p_gel, "(fraction)")
show("Hydroxyl density at gel", c_gel, "nm^-3")
show("Weight-average size at 0.6 gel time", mean_size_06, "clusters")
show("Later time, 1.2 gel times", 1.2 * t_gel, "s")
show("Reacted fraction at later time", p_after, "(fraction)")
show("Gel fraction then, branching formula", gel_after, "(fraction)")
show("Largest fraction then, simulation", after[0], "(fraction)", ".3f")
show("Largest fraction at 0.8 gel time", before[0], "(fraction)", ".2g")
show("Loop bonds / all bonds at 0.8 gel time", before[1], "(fraction)", ".2g")
show("Loop bonds / all bonds at 1.2 gel times", after[1], "(fraction)", ".2g")
print("NEGLECTED EFFECTS (separate estimates)")
show("Sites per cluster in spread model", sites, "(number)")
show("Active probability per site", active, "(fraction)")
show("Ratio <f^2>/<f>", r0, "(number)")
show("Gel time with functionality spread", t_mixed, "s")
show("Change from functionality spread", 100 * (t_mixed / t_gel - 1), "%", ".1f")
show("Gel time with warm-up", t_warm, "s")
show("Change from warm-up", 100 * (t_warm / t_gel - 1), "%", ".1f")
show("Change if bake is 1 K cooler", 100 * (t_cool / t_gel - 1), "%", ".1f")
show("Cubic lattice side", lattice_side, "sites")
show("Lattice spanning threshold", p_lattice, "(fraction)", ".3f")
show("Standard error of threshold", p_error, "(fraction)", ".1g")
show("Gel time from lattice threshold, second-order law kept", t_lattice, "s", ".3g")
show("Change from lattice threshold, second-order law kept", 100 * (t_lattice / t_gel - 1), "%", ".0f")
show("Clusters in a 20 nm cube", small_count, "(number)")
show("Mean finite-volume peak / gel time", peaks.mean(), "(ratio)", ".2f")
show("Run-to-run spread / gel time", peaks.std(ddof=1), "(ratio)", ".2f")
show("Water diffusivity, assumed", water_D_cm2, "cm^2/s")
show("Mean produced water, upper estimate", water_made, "nm^-3", ".2g")
show("Ambient water, assumed", water_ambient, "nm^-3")
show("Reverse / forward OH rate at gel, equal rate constants assumed", reverse_ratio, "(ratio)", ".2g")
show("Cluster contact distance, assumed", contact, "nm")
show("Crossover cluster diffusivity", D_min * 1e-14, "cm^2/s", ".2g")
print("no test failed")
```

Output:

```
MODEL INPUTS (round values)
Hydroxyls per cluster f: 6 (number)
Cluster density n0: 0.5 nm^-3
Initial hydroxyl density c0: 3 nm^-3
Rate constant k at bake temperature: 0.005 nm^3/s
Film thickness: 20 nm
Bake temperature: 423 K
Starting temperature: 298 K
Activation energy: 0.8 eV
Warm-up time constant: 2 s
GELATION
Product k c0: 0.015 s^-1
Gel time from formula: 16.67 s
Gel time from size equations: 16.67 s
Reacted fraction at gel: 0.2 (fraction)
Hydroxyl density at gel: 2.4 nm^-3
Weight-average size at 0.6 gel time: 3.25 clusters
Later time, 1.2 gel times: 20 s
Reacted fraction at later time: 0.2308 (fraction)
Gel fraction then, branching formula: 0.3597 (fraction)
Largest fraction then, simulation: 0.357 (fraction)
Largest fraction at 0.8 gel time: 0.0006 (fraction)
Loop bonds / all bonds at 0.8 gel time: 6.6e-06 (fraction)
Loop bonds / all bonds at 1.2 gel times: 0.0048 (fraction)
NEGLECTED EFFECTS (separate estimates)
Sites per cluster in spread model: 12 (number)
Active probability per site: 0.5 (fraction)
Ratio <f^2>/<f>: 6.5 (number)
Gel time with functionality spread: 14.81 s
Change from functionality spread: -11.1 %
Gel time with warm-up: 21.65 s
Change from warm-up: 29.9 %
Change if bake is 1 K cooler: 5.3 %
Cubic lattice side: 40 sites
Lattice spanning threshold: 0.248 (fraction)
Standard error of threshold: 0.002 (fraction)
Gel time from lattice threshold, second-order law kept: 22 s
Change from lattice threshold, second-order law kept: 32 %
Clusters in a 20 nm cube: 4000 (number)
Mean finite-volume peak / gel time: 1.06 (ratio)
Run-to-run spread / gel time: 0.07 (ratio)
Water diffusivity, assumed: 1e-10 cm^2/s
Mean produced water, upper estimate: 0.0003 nm^-3
Ambient water, assumed: 0.1 nm^-3
Reverse / forward OH rate at gel, equal rate constants assumed: 0.01 (ratio)
Cluster contact distance, assumed: 1 nm
Crossover cluster diffusivity: 7.2e-17 cm^2/s
no test failed
```
